# The Friedel sum rule from counting levels in a box: verification in Python

```python
"""Friedel sum rule for a static spherical scatterer, by counting box levels.

Result under test: displaced electrons = (2/pi) sum_l (2l+1) delta_l(k_F).
Hartree atomic units: energy = k^2/2, lengths in bohr.
delta_l : phase shift, continuous from zero as the potential is switched on
eta_l   : phase of the free radial wave, eta_l(x) -> x - l*pi/2
depth   : depth of a square well of radius WELL_RADIUS (negative = barrier)
Levels are counted with a finite-difference Hamiltonian (independent road);
local charges are found by quadrature of the wavefunctions.
"""
import numpy as np
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn as jn, spherical_yn as yn

PI = np.pi
K_FERMI = 1.0
E_FERMI = K_FERMI**2 / 2
WELL_RADIUS = 2.0
DEPTH = 0.5
STEP = 0.01
radii = STEP * np.arange(1, 7143)
# ten half-wavelengths of wall positions, far from the scatterer
window = slice(-int(round(10 * PI / K_FERMI / STEP)), None)


def square_well(depth):
    """Well on the grid; the edge point takes the mean of both sides."""
    values = np.where(radii < WELL_RADIUS, -depth, 0.0)
    values[np.isclose(radii, WELL_RADIUS)] = -depth / 2
    return values


def count_levels(potential, l, energy):
    """Levels below energy for a hard wall at each grid radius.

    The number of negative pivots of H - energy equals the number of
    negative eigenvalues; leading blocks of H are the smaller boxes.
    """
    diagonal = (1 / STEP**2 + potential + l * (l + 1) / (2 * radii**2)
                - energy)
    coupling_squared = 1 / (4 * STEP**4)
    negative = np.zeros(len(radii), dtype=int)
    pivot = np.inf
    for i, entry in enumerate(diagonal.tolist()):
        pivot = entry - coupling_squared / pivot
        negative[i] = pivot < 0
    return np.concatenate(([0], np.cumsum(negative)[:-1]))


def box_level(potential, wall_index, level_index):
    """One s-wave eigenvalue (index from 0), wall at radii[wall_index]."""
    diagonal = 1 / STEP**2 + potential[:wall_index]
    off = np.full(wall_index - 1, -1 / (2 * STEP**2))
    return eigvalsh_tridiagonal(diagonal, off, select='i',
                                select_range=(level_index, level_index))[0]


def tan_phase(l, k, depth):
    """Tangent of the phase shift from matching at the well edge."""
    q = np.sqrt(k**2 + 2 * depth)
    x, y = k * WELL_RADIUS, q * WELL_RADIUS
    inner, inner_slope = jn(l, y), q * jn(l, y, derivative=True)
    top = k * jn(l, x, derivative=True) * inner - inner_slope * jn(l, x)
    bottom = k * yn(l, x, derivative=True) * inner - inner_slope * yn(l, x)
    return top / bottom


def phase_shift(l, k, depth):
    """Phase shift followed continuously while the well is switched on."""
    sweep = np.linspace(0, depth, 2001)
    return np.unwrap(np.arctan(tan_phase(l, k, sweep)), period=PI)[-1]


def gauss(lower, upper, number):
    nodes, weights = np.polynomial.legendre.leggauss(number)
    half = (upper - lower) / 2
    return lower + half * (nodes + 1), half * weights


def norm_in_sphere(l, k, radius, depth):
    """Integral of u^2 from 0 to radius; u has unit amplitude far away."""
    k = np.atleast_1d(k)[:, None]
    q = np.sqrt(k**2 + 2 * depth)
    tangent = tan_phase(l, k, depth)

    def outer(r):
        wave = jn(l, k * r) - tangent * yn(l, k * r)
        return k * r * wave / np.sqrt(1 + tangent**2)

    r_in, w_in = gauss(0, WELL_RADIUS, 40)
    r_out, w_out = gauss(WELL_RADIUS, radius, 240)
    scale = outer(WELL_RADIUS) / (WELL_RADIUS * jn(l, q * WELL_RADIUS))
    inner = scale * r_in * jn(l, q * r_in)
    return inner**2 @ w_in + outer(r_out)**2 @ w_out


def sphere_charge(l, radius, bound_levels):
    """Displaced electrons inside a sphere, per m and spin, infinite gas.

    Bound levels lie wholly inside the large spheres used in the tests.
    """
    k, weight = gauss(0, K_FERMI, 240)
    change = (norm_in_sphere(l, k, radius, DEPTH)
              - norm_in_sphere(l, k, radius, 0.0))
    return bound_levels + 2 / PI * (weight @ change)


# Integer level counts against phases, for walls outside the well and
# not too close to a jump in the count
free_counts = {l: count_levels(0 * radii, l, E_FERMI) for l in range(4)}
averages, example_counts = {}, None
for depth in (DEPTH, 4.0, -0.4):
    for l in range(4):
        counts = count_levels(square_well(depth), l, E_FERMI)
        delta = phase_shift(l, K_FERMI, depth)
        x = K_FERMI * radii
        eta = np.unwrap(np.arctan2(jn(l, x), -yn(l, x)))
        turns = (eta + delta) / PI
        clear = (np.abs(turns - np.round(turns)) > 0.02)
        clear &= radii > WELL_RADIUS + STEP / 2
        assert np.all(counts[clear] == np.floor(turns[clear]))
        mean = np.mean((counts - free_counts[l])[window])
        assert abs(mean - delta / PI) < 0.01  # wall grid is discrete
        averages[depth, l] = mean
        if depth == DEPTH and l == 0:
            example_counts = counts

# Sign-changing potential: phase from outward integration, l = 0
mixed = -3 * np.exp(-radii**2) + 0.8 * np.exp(-(radii - 3)**2)
strength = np.linspace(0, 1, 801)
previous, wave = np.zeros(801), np.full(801, STEP)
for value in mixed[:1000]:
    factor = 2 + 2 * STEP**2 * (strength * value - E_FERMI)
    previous, wave = wave, factor * wave - previous
angle = np.unwrap(np.arctan2(np.sin(K_FERMI * STEP) * previous,
                             wave - np.cos(K_FERMI * STEP) * previous))
mixed_delta = angle - angle[0]
mixed_mean = np.mean((count_levels(mixed, 0, E_FERMI)
                      - free_counts[0])[window])
assert abs(mixed_mean - mixed_delta[-1] / PI) < 0.01

# Bound levels, and the same branch reached by lowering k from high energy
bound = {}
k_path = np.geomspace(50, 0.01, 20001)
for depth, l_values in ((DEPTH, range(4)), (4.0, range(3))):
    for l in l_values:
        bound[depth, l] = count_levels(square_well(depth), l, 0.0)[-1]
        path = np.unwrap(np.arctan(tan_phase(l, k_path, depth)), period=PI)
        at_fermi = np.interp(-K_FERMI, -k_path, path)
        assert abs(at_fermi - phase_shift(l, K_FERMI, depth)) < 1e-4
        assert abs(path[-1] / PI - bound[depth, l]) < 0.05  # k not quite 0

# Norm identity inside a sphere, l = 0
k_test, r_test, dk = 0.7, 30.0, 1e-4
slope = (phase_shift(0, k_test + dk, DEPTH)
         - phase_shift(0, k_test - dk, DEPTH)) / (2 * dk)
theta = k_test * r_test + phase_shift(0, k_test, DEPTH)
norm_formula = (r_test + slope) / 2 - np.sin(2 * theta) / (4 * k_test)
norm_direct = norm_in_sphere(0, k_test, r_test, DEPTH)[0]
assert abs(norm_formula - norm_direct) < 1e-6


# Norm identity at a hard wall, l = 1
def wall_phase(k, wall=50.0):
    return k * wall - np.arctan(k * wall) + phase_shift(1, k, DEPTH)


k_wall = brentq(lambda k: wall_phase(k) - 16 * PI, 0.8, 1.2, xtol=1e-13)
wall_slope = (wall_phase(k_wall + dk) - wall_phase(k_wall - dk)) / (2 * dk)
wall_norm = norm_in_sphere(1, k_wall, 50.0, DEPTH)[0]
assert abs(wall_norm - wall_slope / 2) < 1e-5

# One s level followed in a box of radius 50 bohr
wall_50, wall_52 = 4999, 5199
k_free = np.sqrt(2 * box_level(0 * radii, wall_50, 15))
k_well = np.sqrt(2 * box_level(square_well(DEPTH), wall_50, 15))
shift_times_radius = radii[wall_50] * (k_free - k_well)
delta_at_level = phase_shift(0, k_well, DEPTH)
assert abs(shift_times_radius - delta_at_level) < 1e-3
bound_energy = box_level(square_well(DEPTH), wall_50, 0)

# Local charge in spheres, with its oscillating tail
channels = range(7)
deltas = [phase_shift(l, K_FERMI, DEPTH) for l in channels]
charges = {}
for radius in (20.0, 40.0, 80.0):
    for l in channels:
        charge = sphere_charge(l, radius, bound.get((DEPTH, l), 0))
        tail = (-(-1)**l * np.sin(deltas[l])
                * np.sin(2 * K_FERMI * radius + deltas[l])
                / (2 * PI * K_FERMI * radius))
        # next term of the large-radius expansion is of order 1/radius^2
        assert abs(charge - deltas[l] / PI - tail) < 1.5 / radius**2
        charges[radius, l] = charge
total = sum(2 * (2 * l + 1) * deltas[l] / PI for l in channels)

print(f"Fermi wavenumber {K_FERMI:.1f} 1/bohr; energy {E_FERMI:.1f} hartree")
print(f"well depth {DEPTH:.1f} hartree; well radius {WELL_RADIUS:.1f} bohr")
print(f"s bound levels per spin: {bound[DEPTH, 0]}")
print(f"s bound-level energy: {bound_energy:.4f} hartree")
print("s channel, 16th level, box radius 50 bohr:")
print(f"  k without well {k_free:.5f} 1/bohr")
print(f"  k with well    {k_well:.5f} 1/bohr")
print(f"  radius times downward shift {shift_times_radius:.4f} rad")
print(f"  phase shift at that level   {delta_at_level:.4f} rad")
for index in (wall_50, wall_52):
    print(f"s levels below E_F, box radius {radii[index]:.0f} bohr: "
          f"free {free_counts[0][index]}, well {example_counts[index]}")
print(f"wall positions averaged: {radii[window][0]:.2f} to "
      f"{radii[-1]:.2f} bohr")
print("per m and spin: l, delta (rad), delta/pi, wall-averaged count,")
print("  displaced electrons in sphere of radius 80 bohr")
for l in range(4):
    print(f"  {l}  {deltas[l]:.5f}  {deltas[l] / PI:.5f}  "
          f"{averages[DEPTH, l]:.4f}  {charges[80.0, l]:.5f}")
band_s = deltas[0] / PI - bound[DEPTH, 0]
print(f"s band part, per spin, bound level removed: {band_s:.4f} electrons")
print("all m and both spins: l, displaced electrons, running sum")
running = 0.0
for l in channels:
    part = 2 * (2 * l + 1) * deltas[l] / PI
    running += part
    print(f"  {l}  {part:.5f}  {running:.5f}")
print(f"total displaced electrons, sum rule (l=0..6): {total:.4f}")
for radius in (20.0, 40.0, 80.0):
    inside = sum(2 * (2 * l + 1) * charges[radius, l] for l in channels)
    print(f"displaced electrons within {radius:.0f} bohr: {inside:.4f}")
print("other wells, s channel: depth (hartree), delta/pi, averaged count")
for depth in (4.0, -0.4):
    print(f"  {depth:.1f}  {phase_shift(0, K_FERMI, depth) / PI:.4f}  "
          f"{averages[depth, 0]:.4f}")
print(f"sign-changing potential, s channel: delta/pi "
      f"{mixed_delta[-1] / PI:.4f}, averaged count {mixed_mean:.4f}")
print(f"norm check l=0, sphere 30 bohr: direct {norm_direct:.6f}, "
      f"formula {norm_formula:.6f} bohr")
print(f"norm check l=1, wall 50 bohr: direct {wall_norm:.5f}, "
      f"formula {wall_slope / 2:.5f} bohr")
print("all tests passed")
```

Running it gives:

```
Fermi wavenumber 1.0 1/bohr; energy 0.5 hartree
well depth 0.5 hartree; well radius 2.0 bohr
s bound levels per spin: 1
s bound-level energy: -0.0509 hartree
s channel, 16th level, box radius 50 bohr:
  k without well 1.00531 1/bohr
  k with well    0.98669 1/bohr
  radius times downward shift 0.9307 rad
  phase shift at that level   0.9307 rad
s levels below E_F, box radius 50 bohr: free 15, well 16
s levels below E_F, box radius 52 bohr: free 16, well 16
wall positions averaged: 40.01 to 71.42 bohr
per m and spin: l, delta (rad), delta/pi, wall-averaged count,
  displaced electrons in sphere of radius 80 bohr
  0  0.91650  0.29173  0.2925  0.29273
  1  0.66431  0.21146  0.2116  0.21091
  2  0.07104  0.02261  0.0226  0.02261
  3  0.00413  0.00131  0.0016  0.00131
s band part, per spin, bound level removed: -0.7083 electrons
all m and both spins: l, displaced electrons, running sum
  0  0.58346  0.58346
  1  1.26874  1.85220
  2  0.22614  2.07834
  3  0.01840  2.09674
  4  0.00095  2.09769
  5  0.00003  2.09772
  6  0.00000  2.09772
total displaced electrons, sum rule (l=0..6): 2.0977
displaced electrons within 20 bohr: 2.0984
displaced electrons within 40 bohr: 2.0928
displaced electrons within 80 bohr: 2.0964
other wells, s channel: depth (hartree), delta/pi, averaged count
  4.0  1.3326  1.3332
  -0.4  -0.2463  -0.2457
sign-changing potential, s channel: delta/pi 0.0175, averaged count 0.0181
norm check l=0, sphere 30 bohr: direct 14.066318, formula 14.066318 bohr
norm check l=1, wall 50 bohr: direct 25.23420, formula 25.23420 bohr
all tests passed
```
